# Why the Width of a Periodic Gaussian Step Does Not Self-Average: a program that tests the result

```python
"""Width statistics of a periodic Gaussian step.
Result under test: for E = (beta/2) * integral (dx/dy)^2 dy on a ring of
length L, the squared width w2 = spatial mean of (x - mean x)^2 has
  <w2> = kT L / (12 beta)   and   Var(w2) / <w2>^2 = 2/5 for every L.
Symbols: beta = step stiffness, kT = thermal energy, N = number of sites,
b = site spacing, r = w2/<w2>, R = relative variance of w2,
xi = confinement length, u = L/(2 xi), d = distance to neighbour steps,
A = strength of the step repulsion A/d^2 (energy per step length).
Lattice tests use b = 1 and kT b / beta = 1.
"""
import itertools
import math
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

mp.mp.dps = 40


def ring_covariance(n_sites, mass=0.0):
    """Covariance of a ring of springs, uniform displacement removed."""
    eye = np.eye(n_sites)
    diff = np.roll(eye, 1, axis=1) - eye
    uniform = np.ones((n_sites, n_sites)) / n_sites
    stiffness_matrix = diff.T @ diff + mass * eye
    return np.linalg.inv(stiffness_matrix + uniform) - uniform / (1 + mass)


def relative_variance(cov):
    """Gaussian quadratic form: Var(x.x)/<x.x>^2 from its covariance."""
    return 2 * np.sum(cov * cov) / np.trace(cov) ** 2


def lattice_ratio(n):
    return 0.4 * (n * n + 11) / (n * n - 1)


def tail_probability(x):
    n = np.arange(1, 201)
    return 2 * np.sum((-1.0) ** (n + 1) * np.exp(-np.pi**2 * n**2 * x / 6))


def confined_ratio(u):
    u = mp.mpf(u)
    c = u * mp.coth(u)
    return (c + (u / mp.sinh(u)) ** 2 - 2) / (c - 1) ** 2


def confined_mean(u):
    """<w2> in units of kT L / beta."""
    u = mp.mpf(u)
    return (u * mp.coth(u) - 1) / (4 * u * u)


def kink_moments(n):
    """Mean of w2 and R for a ring of +1/-1 increments with zero sum."""
    trace1 = (n * n - 1) / (12 * n)
    trace2 = (n * n - 1) * (n * n + 11) / (720 * n * n)
    diag = trace1 / n
    off2 = trace2 - n * diag**2
    pair = -1 / (n - 1)
    four = 3 / ((n - 1) * (n - 3))
    second = (2 * off2 + 4 * pair * (n * diag**2 - off2)
              + four * (n**2 * diag**2 - 4 * n * diag**2 + 2 * off2))
    off_mean = -pair * n * diag
    mean = n * diag + off_mean
    return mean, (second - off_mean**2) / mean**2


# Lattice formula against the covariance matrix, from the smallest ring up
for n in (2, 3, 4, 7, 20, 101):
    cov = ring_covariance(n)
    assert abs(relative_variance(cov) - lattice_ratio(n)) < 1e-8
    assert abs(np.trace(cov) / n - (n * n - 1) / (12 * n)) < 1e-8

# Continuum covariance against the matrix, then mean and ratio by quadrature
n_ring = 400
cov_ring = ring_covariance(n_ring)


def kernel(t):
    return (t * t - t + 1 / 6) / 2


t_grid = np.arange(n_ring) / n_ring
assert np.max(np.abs(cov_ring[0] / n_ring - kernel(t_grid))) < 2e-6
ratio_quad = 2 * quad(lambda t: kernel(t) ** 2, 0, 1)[0] / kernel(0) ** 2
ratio_modes = zeta(4) / zeta(2) ** 2
assert abs(ratio_quad - 0.4) < 1e-10 and abs(ratio_modes - 0.4) < 1e-12
assert abs(np.trace(cov_ring) / n_ring**2 - 1 / 12) < 1e-5

# Laplace transform of the law of r against a determinant
for s in (0.3, 1.0, 4.0):
    matrix = np.eye(n_ring) + 2 * s * cov_ring / np.trace(cov_ring)
    from_matrix = math.exp(-0.5 * np.linalg.slogdet(matrix)[1])
    z = math.sqrt(6 * s)
    assert abs(from_matrix - z / math.sinh(z)) < 1e-4

# Random closed steps: ratio, tail, averaging, and the energy as a contrast
rng = np.random.default_rng(7)
sampled = {}
for n in (64, 256):
    increments = rng.standard_normal((20000, n))
    increments -= increments.mean(axis=1, keepdims=True)
    energy = 0.5 * np.sum(increments**2, axis=1)
    width2 = np.var(np.cumsum(increments, axis=1), axis=1)
    sampled_ratio = width2.var() / width2.mean() ** 2
    energy_ratio = energy.var() / energy.mean() ** 2
    sampled[n] = (sampled_ratio, energy_ratio)
    assert abs(width2.mean() / (n / 12) - 1) < 0.025
    assert abs(sampled_ratio - 0.4) < 0.04
    assert abs(energy_ratio * (n - 1) / 2 - 1) < 0.06
    for x in (0.5, 1.0, 2.0):
        fraction = np.mean(width2 > x * width2.mean())
        assert abs(fraction - tail_probability(x)) < 0.02
    groups = width2.reshape(-1, 10).mean(axis=1)
    assert abs(groups.var() / groups.mean() ** 2 / 0.04 - 1) < 0.2

# Kinked steps: formula against enumeration of every closed ring
for n in (4, 6, 8, 10):
    values = []
    for ups in itertools.combinations(range(n), n // 2):
        jumps = -np.ones(n)
        jumps[list(ups)] = 1
        values.append(np.var(np.cumsum(jumps)))
    values = np.array(values)
    mean_kink, ratio_kink = kink_moments(n)
    assert abs(values.mean() - mean_kink) < 1e-10
    assert abs(values.var() / values.mean() ** 2 - ratio_kink) < 1e-10
assert abs(2000 * (kink_moments(2000)[1] - 0.4) + 2) < 0.05

# Confined step against the matrix with a restoring force; both limits
n_conf = 600
for u in (0.5, 2.0, 6.0):
    cov = ring_covariance(n_conf, mass=(2 * u / n_conf) ** 2)
    assert abs(relative_variance(cov) / float(confined_ratio(u)) - 1) < 2e-3
    mean_scaled = np.trace(cov) / n_conf**2
    assert abs(mean_scaled / float(confined_mean(u)) - 1) < 2e-3
assert abs(confined_ratio(1e-3) - mp.mpf(2) / 5) < 1e-6
assert abs(confined_ratio(1e4) * 1e4 - 1) < 1e-3

# Curvature of the repulsion from two straight neighbours
x_sym, d_sym, a_sym = sp.symbols("x d A", positive=True)
repulsion = a_sym / (d_sym - x_sym) ** 2 + a_sym / (d_sym + x_sym) ** 2
curvature = sp.diff(repulsion, x_sym, 2).subs(x_sym, 0)
assert sp.simplify(curvature - 12 * a_sym / d_sym**4) == 0

# Open window: free random walk with its own mean removed
n_open = 400
index = np.arange(n_open)
walk_cov = np.minimum.outer(index, index).astype(float)
center = np.eye(n_open) - 1 / n_open
open_cov = center @ walk_cov @ center
open_ratio = relative_variance(open_cov)
open_mean = np.trace(open_cov) / n_open**2
assert abs(open_ratio - 0.8) < 1e-3 and abs(open_mean - 1 / 6) < 1e-4

# Worked example: rough regime of single steps on hot Si(111)
temperature = 1170.0   # K
beta = 0.3             # eV/nm
spacing = 0.4          # nm
repulsion_A = 0.04     # eV nm
length = 1000.0        # nm
kT = constants.k * temperature / constants.e
thermal_length = kT / beta
print(f"temperature T = {temperature:.0f} K")
print(f"stiffness beta = {beta:.2f} eV/nm")
print(f"site spacing b = {spacing:.2f} nm")
print(f"repulsion strength A = {repulsion_A:.3f} eV nm")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"kT/beta = {thermal_length:.5f} nm")
print(f"R from mode sums = {ratio_modes:.8f} (no unit)")
print(f"R from real-space quadrature = {ratio_quad:.8f} (no unit)")
for L in (100.0, 1000.0, 10000.0):
    mean_w2 = thermal_length * L / 12
    std_w2 = thermal_length * L * math.sqrt(
        2 * quad(lambda t: kernel(t) ** 2, 0, 1)[0])
    print(f"L = {L:.0f} nm: <w2> = {mean_w2:.3f} nm^2, "
          f"sqrt<w2> = {math.sqrt(mean_w2):.3f} nm")
    print(f"L = {L:.0f} nm: std of w2 = {std_w2:.3f} nm^2, "
          f"R = {(std_w2 / mean_w2) ** 2:.6f}")
print(f"relative std of the squared width in one snapshot = {math.sqrt(ratio_modes):.4f} (no unit)")
for percent in (5, 50, 95):
    point = brentq(lambda x: tail_probability(x) - 1 + percent / 100, 0.05, 12)
    print(f"{percent} percent point of r = {point:.4f} (no unit)")
print(f"P(r > 2) = {tail_probability(2.0):.5f} (no unit)")
snapshots = ratio_modes / 0.05**2
print(f"independent snapshots for 5 percent, if only the squared width is averaged = {snapshots:.0f}")
print(f"share of n = 1 in <w2> = {1 / zeta(2):.4f} (no unit)")
print(f"share of n = 1 in Var(w2) = {1 / zeta(4):.4f} (no unit)")
for n, (width_ratio, energy_ratio) in sampled.items():
    print(f"sampled, N = {n}: R = {width_ratio:.4f}, "
          f"energy relative variance = {energy_ratio:.5f}")

# Sizes of neglected effects at L = 1000 nm
# The kink model allows only jumps of one unit up or down, so its shift of R
# is not the size for thermal kinks, which can be larger and of opposite sign
n_example = round(length / spacing)
print(f"sites N at L = 1000 nm = {n_example}")
print(f"lattice shift of R = {lattice_ratio(n_example) - 0.4:.2e} (no unit)")
print(f"kink-model shift of R = {kink_moments(n_example)[1] - 0.4:.2e} (no unit)")
print(f"mean squared slope over one site = {thermal_length / spacing:.3f} (no unit)")
print(f"mean squared slope over 10 nm = {thermal_length / 10:.4f} (no unit)")
n_cut = round(length / 10)
short_share = zeta(2, n_cut + 1) / zeta(2)
print(f"share of <w2> from waves below 10 nm = {short_share:.5f} (no unit)")
print(f"open window, {n_open} sites: R = {open_ratio:.5f} (no unit)")
print(f"open window: <w2>/(kT L/beta) = {open_mean:.5f} (no unit)")
for d in (500.0, 10.0):
    xi = math.sqrt(beta * d**4 / (12 * repulsion_A))
    collision = d * d / thermal_length
    print(f"harmonic repulsion from fixed neighbours at {d:.0f} nm: xi = {xi:.1f} nm, "
          f"collision length = {collision:.1f} nm")
    for L in (1000.0, 10000.0):
        u = L / (2 * xi)
        ratio = confined_ratio(u)
        width = math.sqrt(thermal_length * L * float(confined_mean(u)))
        print(f"  L = {L:.0f} nm: R = {float(ratio):.6f}, "
              f"R - 2/5 = {float(ratio - mp.mpf(2) / 5):.2e}, "
              f"sqrt<w2> = {width:.3f} nm")
print("verified")
```

Output:

```
temperature T = 1170 K
stiffness beta = 0.30 eV/nm
site spacing b = 0.40 nm
repulsion strength A = 0.040 eV nm
thermal energy kT = 0.10082 eV
kT/beta = 0.33608 nm
R from mode sums = 0.40000000 (no unit)
R from real-space quadrature = 0.40000000 (no unit)
L = 100 nm: <w2> = 2.801 nm^2, sqrt<w2> = 1.674 nm
L = 100 nm: std of w2 = 1.771 nm^2, R = 0.400000
L = 1000 nm: <w2> = 28.006 nm^2, sqrt<w2> = 5.292 nm
L = 1000 nm: std of w2 = 17.713 nm^2, R = 0.400000
L = 10000 nm: <w2> = 280.063 nm^2, sqrt<w2> = 16.735 nm
L = 10000 nm: std of w2 = 177.128 nm^2, R = 0.400000
relative std of the squared width in one snapshot = 0.6325 (no unit)
5 percent point of r = 0.3283 (no unit)
50 percent point of r = 0.8327 (no unit)
95 percent point of r = 2.2426 (no unit)
P(r > 2) = 0.07451 (no unit)
independent snapshots for 5 percent, if only the squared width is averaged = 160
share of n = 1 in <w2> = 0.6079 (no unit)
share of n = 1 in Var(w2) = 0.9239 (no unit)
sampled, N = 64: R = 0.4018, energy relative variance = 0.03236
sampled, N = 256: R = 0.3925, energy relative variance = 0.00775
sites N at L = 1000 nm = 2500
lattice shift of R = 7.68e-07 (no unit)
kink-model shift of R = -7.99e-04 (no unit)
mean squared slope over one site = 0.840 (no unit)
mean squared slope over 10 nm = 0.0336 (no unit)
share of <w2> from waves below 10 nm = 0.00605 (no unit)
open window, 400 sites: R = 0.80002 (no unit)
open window: <w2>/(kT L/beta) = 0.16667 (no unit)
harmonic repulsion from fixed neighbours at 500 nm: xi = 197642.4 nm, collision length = 743879.4 nm
  L = 1000 nm: R = 0.400000, R - 2/5 = -1.46e-07, sqrt<w2> = 5.292 nm
  L = 10000 nm: R = 0.399985, R - 2/5 = -1.46e-05, sqrt<w2> = 16.735 nm
harmonic repulsion from fixed neighbours at 10 nm: xi = 79.1 nm, collision length = 297.6 nm
  L = 1000 nm: R = 0.152554, R - 2/5 = -2.47e-01, sqrt<w2> = 3.344 nm
  L = 10000 nm: R = 0.015807, R - 2/5 = -3.84e-01, sqrt<w2> = 3.616 nm
verified
```
